ISOTHERMAL RETENTION FROM A HEATING-RAMP FAILURE TEMPERATURE

Question

A phase-change memory cell holds its data in an amorphous region that crystallises with time. The cell is heated from T0 at the constant rate b and fails at the temperature Tf. Derive its life t(T) at a constant temperature T, to leading order in kTf/Ea. Evaluate the life for a model Ge2Sb2Te5 cell with Tf = 440 K and a ramp of 10 K per minute.

Premises and conventions

Temperatures are absolute, k is the Boltzmann constant and Ea > 0 is an activation energy per event. Lives are counted from the start of a test.

P1. One variable X describes the progress of crystallisation. It obeys

dX/dt = r(T) f(X),

where f is continuous and positive from the initial value X0 to the failure value Xf > X0.

P2. The rate has a single activation energy: r(T) = r0 exp(−Ea/(kT)), with r0 and Ea constant over all temperatures used.

P3. The ramp test and the isothermal test start from the same X0 and end at the same Xf.

P4. The whole amorphous region is at the test temperature. In the ramp this is T0 + bt, with b > 0 and 0 < T0 < Tf. In the isothermal test it is T from the start.

Abbreviations:

θ = Ea/k (a temperature)
x = θ/Tf = Ea/(kTf) (a pure number)
Λ = θ(1/T − 1/Tf) (a pure number)

Solution

(a) The clock as a sum of spent fractions of life

Since f is positive, the equation in P1 can be divided by f(X) and integrated from the start to failure:

∫ from X0 to Xf of dX/f(X) = ∫ from 0 to t_fail of r(T(t')) dt'.

By P3 the left side is the same number in both tests. Call it g. At constant temperature the right side is r(T) t(T), so

t(T) = g/r(T) = (g/r0) exp(θ/T).   (1)

Replacing r by g/t(T) in the integrated equation and dividing by g gives, for any temperature history,

∫ from 0 to t_fail of dt'/t(T(t')) = 1.   (2)

Each interval dt' spends the fraction dt'/t of the life, and the cell fails when the fractions add up to one. The form of f has dropped out.

(b) The ramp

In the ramp, dt' = dT'/b, and T' runs from T0 to Tf. Equation (2) becomes

(1/b) ∫ from T0 to Tf of dT'/t(T') = 1.

Equation (1), written for T' and for T, gives t(T') = t(T) exp(θ/T' − θ/T). The unknown factor g/r0 cancels. Inserting this and solving for t(T) yields

t(T) = (1/b) ∫ from T0 to Tf of exp(θ/T − θ/T') dT'.   (3)

No approximation has been made so far.

(c) Change of variable

Let y = θ/T' − θ/Tf. Then θ/T' = x + y, and hence

T' = Tf/(1 + y/x),
dT' = −(Tf/x) dy/(1 + y/x)²,
θ/T − θ/T' = Λ − y.

The limit T' = Tf becomes y = 0, and T' = T0 becomes y = Y with

Y = θ(1/T0 − 1/Tf) = x(Tf/T0 − 1).

The minus sign in dT' exchanges the limits. With Tf/x = kTf²/Ea, equation (3) becomes

t(T) = (kTf²/(bEa)) exp(Λ) S,   (4)

S = ∫ from 0 to Y of exp(−y)/(1 + y/x)² dy.

The factor S does not contain T.

(d) Bounds on S and the leading order

Upper bound: for y > 0 the denominator exceeds 1, so

S < ∫ from 0 to Y of exp(−y) dy = 1 − exp(−Y) < 1.

Lower bound: for z > 0,

1/(1 + z)² − (1 − 2z) = z²(3 + 2z)/(1 + z)² > 0.

Setting z = y/x and integrating gives

S > ∫ from 0 to Y of exp(−y)(1 − 2y/x) dy
= 1 − exp(−Y) − (2/x)[1 − (1 + Y) exp(−Y)]
> 1 − exp(−Y) − 2/x.

Together,

1 − 2/x − exp(−Y) < S < 1.   (5)

Let kTf/Ea = 1/x tend to zero at a fixed ratio Tf/T0 > 1. Then Y = x(Tf/T0 − 1) tends to infinity, both bounds tend to 1, and so does S. Equation (4) then gives the required result:

t(T) ≈ (kTf²/(bEa)) exp[(Ea/k)(1/T − 1/Tf)].   (6)

Since S < 1, equation (6) overstates the life given by (4). The ratio of the two lives is 1/S at every T.

(e) What the result says

Setting T = Tf gives t(Tf) ≈ kTf²/(bEa). This is the time in which the ramp covers the temperature interval kTf²/Ea. The exponential in (6) carries this life from Tf to T.

One ramp does not fix Ea. By (1), the constant g/r0 equals t(T) exp(−θ/T), and (6) turns this into

g/r0 ≈ (kTf²/(bEa)) exp(−Ea/(kTf)).

This is one equation for the two unknowns g/r0 and Ea. A second ramp on an identical cell, with rate b2 and failure temperature Tf2 in place of b1 and Tf1, has the same g/r0. Equating the two expressions and taking the logarithm gives, to the same order and for Tf1 ≠ Tf2,

Ea ≈ k ln[b2 Tf1²/(b1 Tf2²)]/(1/Tf1 − 1/Tf2).

With b, Tf and T held fixed, differentiating the logarithm of (6) gives the sensitivity to the activation energy:

d ln t/d ln Ea = Λ − 1.   (7)

The −1 comes from the prefactor and Λ from the exponential.

(f) Numerical illustration

The model Ge2Sb2Te5 cell is heated from T0 = 300 K at 10 K per minute, which is b = 0.167 K/s, and fails at Tf = 440 K. Its activation energy is assumed to be Ea = 2.5 eV. The life is sought at T = 358 K.

Activation ratio: x = Ea/(kTf) = 65.9.

Life at the failure temperature: kTf²/(bEa) = 40.0 s.

Exponent: Λ = (Ea/k)(1/T − 1/Tf) = 15.10.

Equation (6) then gives

t(T) ≈ 40.0 s × exp(15.10) = 1.45 × 10⁸ s,

or 4.6 years of 365 days.

To check the leading order, the integral in (4) is evaluated numerically with Y = 30.8. It gives S = 0.9710, which lies between the bounds in (5). The life from (4) is therefore 1.41 × 10⁸ s, and (6) overstates it by 3.0 %.

By (7), d ln t/d ln Ea = 14.1. This is the factor by which a small relative change in the assumed Ea is multiplied in the life. The result is thus the life of the model cell with the stated Ea.

Answer: t(T) ≈ (kTf²/(bEa)) exp[(Ea/k)(1/T − 1/Tf)]; for the model cell at 358 K, t ≈ 1.4 × 10⁸ s.